**Average potential and band energies for different ultrasoft augmentation shapes**

The program tests the rule that a change $\Delta M$ in the second moment of the augmentation charge shifts the cell-averaged potential energy of an electron by $-2\pi\Delta M/(3\Omega)$, measured from vacuum, where $\Omega$ is the cell volume. The rule assumes a fixed local ionic potential, smooth density and occupations, and unchanged charge, dipole and quadrupole. The program builds three datasets for a two-electron model atom and solves the generalized plane-wave problem at $\Gamma$ for simple cubic crystals with lattice constants 6 and 12 bohr. It asserts that the lowest $\Gamma$ level measured from vacuum agrees between the broad and narrow datasets to within 3% of the predicted shift, and that the same level measured from the average differs by that shift to the same tolerance. It also asserts that regenerating the ionic potential cancels the shift, and that a one-dimensional Poisson integration through a stack of layers gives the predicted interface step. A further assertion shows the $r^2$ rule failing when the quadrupole changes. For the 6 bohr crystal joined to itself, the output shows a false offset of the lowest $\Gamma$ level of 199 meV with mixed datasets and −1 meV with consistent ones.

## Numerical check

```python
"""Cell-averaged electrostatic potential and ultrasoft augmentation charges.

Result under test (Hartree atomic units, V = potential energy of an electron):
changing the shape of the augmentation charge at fixed charge, dipole,
quadrupole and fixed local ionic potential changes the cell average of V,
measured from vacuum, by  -(2 pi / (3 Omega)) * dM,  where dM is the change
of the second moment (integral of r^2 times number density) per cell.
The lowest Gamma level, the only one computed here, nearly stays when measured
from vacuum and moves when measured from the average.

Symbols: u = r*R(r) radial orbital with unit norm (all-electron) or its
pseudized partner; eps = level; q = charge missing in the pseudo-orbital;
beta = projector; D = its strength; S = 1 + q |beta><beta| = overlap.
Datasets: 'broad' and 'narrow' share one ionic potential; 'refit' has the
narrow shape but an ionic potential regenerated from the broad screened one.
"""
import math
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
from scipy.constants import physical_constants

MEV = 1000.0 * physical_constants["Hartree energy in eV"][0]
electrons = 2.0
kappa, lam = 1.0, 3.0            # decay constants of the model orbital
mu = lam - kappa
eps = -0.5 * kappa**2
r_core = 2.0
radius = {"broad": 2.0, "narrow": 1.2, "refit": 1.2}

# radial grid with Simpson weights; both radii fall on even grid points
r = np.linspace(0.0, 20.0, 4001)
h = r[1] - r[0]
w = np.full(r.size, 2.0)
w[1::2] = 4.0
w[0] = w[-1] = 1.0
w *= h / 3.0
inside = r < r_core + 0.5 * h


def matched_polynomial(powers, derivatives, x0):
    """Coefficients of sum c_p r^p with the given derivatives at x0."""
    rows = [[math.perm(p, k) * x0 ** (p - k) for p in powers]
            for k in range(len(derivatives))]
    return np.linalg.solve(np.array(rows, float), np.array(derivatives))


# all-electron orbital and its exact short-range screened potential
norm = 1.0 / math.sqrt(0.5 / kappa - 2.0 / (kappa + lam) + 0.5 / lam)
u_ae = norm * (np.exp(-kappa * r) - np.exp(-lam * r))
strength = 0.5 * (lam**2 - kappa**2)
v_outer = -strength / np.expm1(mu * np.maximum(r, r_core))

# check that the orbital solves the radial equation with that potential
rt = np.array([0.5, 1.0, 2.5, 4.0])
ut = lambda x: norm * (np.exp(-kappa * x) - np.exp(-lam * x))
second = (ut(rt + 1e-3) - 2 * ut(rt) + ut(rt - 1e-3)) / 1e-6
residual = -0.5 * second - (strength / np.expm1(mu * rt) + eps) * ut(rt)
assert np.max(np.abs(residual)) < 1e-5

# smooth pseudo-orbital, no norm conservation
du = [norm * ((-kappa)**k * math.exp(-kappa * r_core)
              - (-lam)**k * math.exp(-lam * r_core)) for k in range(4)]
pow_u = [1, 3, 5, 7]
cu = matched_polynomial(pow_u, du, r_core)
u_ps = np.where(inside, sum(c * r**p for c, p in zip(cu, pow_u)), u_ae)
d2u = sum(c * p * (p - 1) * r ** max(p - 2, 0) for c, p in zip(cu, pow_u))
q = w @ (u_ae**2 - u_ps**2)
assert q > 0.1

# smooth screened local potential of the 'broad' dataset
e = math.exp(mu * r_core)
dv = [-strength / (e - 1), strength * mu * e / (e - 1)**2,
      -strength * mu**2 * e * (e + 1) / (e - 1)**3]
cv = matched_polynomial([0, 2, 4], dv, r_core)
v_broad = np.where(inside, cv[0] + cv[1] * r**2 + cv[2] * r**4, v_outer)


def shape(R):
    """4 pi r^2 g(r) for the unit charge g ~ (1 - r^2/R^2)^3."""
    x = np.minimum(r / R, 1.0)
    return 315 / 16 / R * x**2 * (1 - x**2)**3


def shape_potential(R):
    """Coulomb potential of that unit charge."""
    x = np.minimum(r / R, 1.0)
    core = x**2 / 3 - 3 * x**4 / 5 + 3 * x**6 / 7 - x**8 / 9
    core = 315 / 16 / R * (core + (1 - x**2)**4 / 8)
    return np.where(r < R, core, 1.0 / np.maximum(r, R))


for R in (1.2, 2.0):             # Poisson equation by finite differences
    rv = r * shape_potential(R)
    lap = (rv[2:] - 2 * rv[1:-1] + rv[:-2]) / h**2
    assert np.max(np.abs(lap + shape(R)[1:-1] / r[1:-1])) < 5e-3
    assert abs(w @ shape(R) - 1) < 1e-7

aug = electrons * q
v_screened = {"broad": v_broad, "refit": v_broad,
              "narrow": v_broad + aug * (shape_potential(1.2)
                                         - shape_potential(2.0))}

data = {}
for name, R in radius.items():
    v = v_screened[name]
    chi = np.where(inside, (eps - v) * u_ps + 0.5 * d2u, 0.0)
    B = w @ (u_ps * chi)
    rho = electrons * u_ps**2 + aug * shape(R)
    # Hartree potential minus Z/r, from the charge outside r
    tail0 = cumulative_trapezoid(rho[::-1], dx=h, initial=0)[::-1]
    over_r = np.zeros_like(r)
    over_r[1:] = rho[1:] / r[1:]
    tail1 = cumulative_trapezoid(over_r[::-1], dx=h, initial=0)[::-1]
    hartree = 4 * np.pi * (w @ (r**2 * tail1 - r * tail0))
    moment = w @ (rho * r**2)
    assert abs(hartree / (-2 * np.pi / 3 * moment) - 1) < 1e-4
    total = 4 * np.pi * (w @ (r**2 * v))
    data[name] = dict(v=v, beta=chi / B, D=B + eps * q, Q=q * shape(R),
                      moment=moment, total=total, ion=total - hartree)

dM = data["broad"]["moment"] - data["narrow"]["moment"]
assert abs(data["broad"]["ion"] - data["narrow"]["ion"]) < 1e-3
ion_change = data["refit"]["ion"] - data["broad"]["ion"]
assert abs(ion_change / (-2 * np.pi / 3 * dM) - 1) < 1e-3


def lattice(a, nmax):
    """Fully symmetric plane-wave combinations at Gamma, simple cubic."""
    k = np.arange(-nmax, nmax + 1)
    n = np.stack(np.meshgrid(k, k, k, indexing="ij"), -1).reshape(-1, 3)
    n = n[(n**2).sum(1) <= nmax**2]
    stars, label = np.unique(np.sort(np.abs(n), axis=1), axis=0,
                             return_inverse=True)
    label = np.asarray(label).ravel()
    n = n[np.argsort(label, kind="stable")]
    size = np.bincount(label)
    start = np.concatenate(([0], np.cumsum(size)[:-1]))
    s2 = (stars**2).sum(1)
    cross = stars.astype(float) @ n.T.astype(float)
    m = np.rint(s2[:, None] + (n**2).sum(1)[None] - 2 * cross).astype(int)
    k = np.arange(-2 * nmax, 2 * nmax + 1)**2
    all2 = (k[:, None, None] + k[None, :, None] + k[None, None, :]).ravel()
    top = 4 * nmax**2
    count = np.bincount(all2[all2 <= top], minlength=top + 1)
    G = 2 * np.pi / a * np.sqrt(np.arange(top + 1))
    bessel = np.sinc(np.outer(G, r) / np.pi) * w
    return dict(vol=a**3, size=size, start=start, s2=s2, m=m,
                count=count, G=G, bessel=bessel)


def gamma_level(lat, d, zero_average):
    """Lowest level and squared projection <beta|psi>^2."""
    vol, size = lat["vol"], lat["size"]
    vG = lat["bessel"] @ (4 * np.pi * r**2 * d["v"])
    if zero_average:
        vG[0] = 0.0
    QG = lat["bessel"] @ d["Q"]
    D_ion = d["D"] - w @ (d["v"] * d["Q"])
    D = D_ion + np.sum(lat["count"] * vG * QG) / vol
    bG = math.sqrt(4 * np.pi) * (lat["bessel"] @ (d["beta"] * r))
    b = np.sqrt(size / vol) * bG[lat["s2"]]
    H = np.add.reduceat(vG[lat["m"]], lat["start"], axis=1) / vol
    H *= np.sqrt(size[:, None] / size[None, :])
    H = 0.5 * (H + H.T) + np.diag(0.5 * lat["G"][lat["s2"]]**2)
    H += D * np.outer(b, b)
    S = np.eye(b.size) + q * np.outer(b, b)
    val, vec = eigh(H, S, subset_by_index=[0, 0])
    return val[0], (b @ vec[:, 0])**2


a_small, a_large = 6.0, 12.0
level, proj, predicted = {}, {}, {}
for a, nmax in ((a_small, 12), (a_large, 14)):
    lat = lattice(a, nmax)
    predicted[a] = 2 * np.pi * dM / (3 * a**3)
    for name, d in data.items():
        ev, proj[a, name] = gamma_level(lat, d, False)
        e0, _ = gamma_level(lat, d, True)
        level[a, name] = (ev, e0)
        # zeroing the average moves the level rigidly
        assert abs(e0 - (ev - d["total"] / a**3)) < 1e-7
    b, n, f = (level[a, s] for s in ("broad", "narrow", "refit"))
    assert abs(b[0] - n[0]) < 0.03 * predicted[a]
    assert abs((b[1] - n[1]) / predicted[a] - 1) < 0.03
    assert abs(f[1] - b[1]) < 0.03 * predicted[a]
for name in data:                # isolated level is recovered
    assert abs(level[a_large, name][0] - eps) < 1e-4
coarse = gamma_level(lattice(a_small, 9), data["narrow"], False)[0]
cut_change = coarse - level[a_small, "narrow"][0]
assert abs(cut_change) < 1e-4


def stack_step(layer, a):
    """Average V in a changed half-stack, minus that in the unchanged half.

    layer(z) = planar integral of the density change of one atom.
    """
    per = 600
    z = np.arange(-2 * per, 14 * per + 1) * (a / per)
    dens = sum(layer(z - (j + 0.5) * a) for j in range(6, 12)) / a**2
    field = cumulative_trapezoid(-4 * np.pi * dens, z, initial=0)
    V = cumulative_trapezoid(field, z, initial=0)

    def cell_mean(j):
        s = slice((j + 2) * per, (j + 3) * per)
        return V[s].mean()
    assert abs(V[-1]) < 1e-6      # same vacuum level on both sides
    return cell_mean(9) - cell_mean(2)


def planar(z, R):
    return 315 / 256 / R * np.maximum(1 - (z / R)**2, 0.0)**4


step = stack_step(lambda z: aug * (planar(z, 2.0) - planar(z, 1.2)), a_small)
assert abs(step / -predicted[a_small] - 1) < 1e-3


def quad_layer(z, c):
    """Planar integral of 0.05 c^3.5 (2z^2-x^2-y^2) exp(-c r^2), no r^2 moment."""
    return 0.05 * c**2.5 * np.pi * np.exp(-c * z**2) * (2 * z**2 - 1 / c)


quad_kept = stack_step(lambda z: quad_layer(z, 3.0) - quad_layer(z, 1.5),
                       a_small)
quad_changed = stack_step(lambda z: quad_layer(z, 3.0), a_small)
zz = np.linspace(-8, 8, 3201)
z2 = np.sum(zz**2 * quad_layer(zz, 3.0)) * (zz[1] - zz[0])
assert abs(quad_kept) < 1e-6
assert abs(quad_changed / (-2 * np.pi * z2 / a_small**3) - 1) < 1e-3

# the crystal joined to itself: the true offset is zero
mixed = level[a_small, "broad"][1] - level[a_small, "narrow"][1]
consistent = mixed + step
assert abs(consistent) < 0.03 * abs(mixed)

print(f"electrons per atom: {electrons:.0f}")
print(f"orbital decay constants: {kappa:.1f}, {lam:.1f} 1/bohr")
print(f"reference level eps: {eps:.4f} hartree")
print(f"pseudization radius: {r_core:.1f} bohr")
print(f"missing charge q per electron: {q:.5f}")
print(f"augmentation charge per atom: {aug:.5f} electrons")
m_ae = electrons * (w @ ((u_ae**2 - u_ps**2) * r**2))
print(f"its r^2 moment, unpseudized: {m_ae:.5f} bohr^2")
for name in ("narrow", "broad"):
    print(f"its r^2 moment, {name} (radius {radius[name]:.1f} bohr): "
          f"{aug * (w @ (shape(radius[name]) * r**2)):.5f} bohr^2")
print(f"moment change dM, broad - narrow: {dM:.5f} bohr^2")
for name, d in data.items():
    print(f"{name}: r^2 moment of full density {d['moment']:.5f} bohr^2")
    print(f"{name}: integral of V_ion+Z/r {d['ion']:.4f} hartree bohr^3")
    print(f"{name}: integral of total V {d['total']:.4f} hartree bohr^3")
for a in (a_small, a_large):
    print(f"lattice constant {a:.0f} bohr, volume {a**3:.0f} bohr^3")
    for name, d in data.items():
        ev, e0 = level[a, name]
        print(f"  {name}: average V {d['total'] / a**3:.6f}, "
              f"E from vacuum {ev:.6f}, E from average {e0:.6f} hartree")
    print(f"  2 pi dM/(3 Omega): {predicted[a]:.6f} hartree"
          f" = {predicted[a] * MEV:.2f} meV")
    got = level[a, "broad"][1] - level[a, "narrow"][1]
    print(f"  E from average, broad - narrow: {got:.6f} hartree")
print(f"squared projection at 6 bohr, narrow: "
      f"{proj[a_small, 'narrow']:.4f}, broad: {proj[a_small, 'broad']:.4f}")
print(f"level change with smaller plane-wave basis: {cut_change:.1e} hartree")
print(f"interface step from 1D Poisson, broad - narrow: {step:.6f} hartree")
print(f"self-junction offset, mixed datasets: {mixed * MEV:.2f} meV")
print(f"self-junction offset, consistent: {consistent * MEV:.2f} meV")
print(f"step, quadrupole preserved: {abs(quad_kept):.1e} hartree (size)")
print(f"step, quadrupole changed, r^2 moment zero: "
      f"{quad_changed:.6f} hartree")
print("done: every assertion held")
```

It prints:

```
electrons per atom: 2
orbital decay constants: 1.0, 3.0 1/bohr
reference level eps: -0.5000 hartree
pseudization radius: 2.0 bohr
missing charge q per electron: 0.54392
augmentation charge per atom: 1.08785 electrons
its r^2 moment, unpseudized: 0.49103 bohr^2
its r^2 moment, narrow (radius 1.2 bohr): 0.42723 bohr^2
its r^2 moment, broad (radius 2.0 bohr): 1.18674 bohr^2
moment change dM, broad - narrow: 0.75951 bohr^2
broad: r^2 moment of full density 3.05682 bohr^2
broad: integral of V_ion+Z/r -2.6499 hartree bohr^3
broad: integral of total V -9.0520 hartree bohr^3
narrow: r^2 moment of full density 2.29730 bohr^2
narrow: integral of V_ion+Z/r -2.6499 hartree bohr^3
narrow: integral of total V -7.4613 hartree bohr^3
refit: r^2 moment of full density 2.29730 bohr^2
refit: integral of V_ion+Z/r -4.2406 hartree bohr^3
refit: integral of total V -9.0520 hartree bohr^3
lattice constant 6 bohr, volume 216 bohr^3
  broad: average V -0.041907, E from vacuum -0.508455, E from average -0.466548 hartree
  narrow: average V -0.034543, E from vacuum -0.508417, E from average -0.473874 hartree
  refit: average V -0.041907, E from vacuum -0.508413, E from average -0.466505 hartree
  2 pi dM/(3 Omega): 0.007364 hartree = 200.40 meV
  E from average, broad - narrow: 0.007326 hartree
lattice constant 12 bohr, volume 1728 bohr^3
  broad: average V -0.005238, E from vacuum -0.500007, E from average -0.494768 hartree
  narrow: average V -0.004318, E from vacuum -0.500007, E from average -0.495689 hartree
  refit: average V -0.005238, E from vacuum -0.500007, E from average -0.494768 hartree
  2 pi dM/(3 Omega): 0.000921 hartree = 25.05 meV
  E from average, broad - narrow: 0.000921 hartree
squared projection at 6 bohr, narrow: 0.9719, broad: 0.9727
level change with smaller plane-wave basis: 2.6e-07 hartree
interface step from 1D Poisson, broad - narrow: -0.007364 hartree
self-junction offset, mixed datasets: 199.36 meV
self-junction offset, consistent: -1.03 meV
step, quadrupole preserved: 9.3e-16 hartree (size)
step, quadrupole changed, r^2 moment zero: -0.008099 hartree
done: every assertion held
```
